# Polarisation of a crystal: defined modulo a quantum, changed by measurable amounts: verification in Python

```python
# RESULT UNDER TEST
# The formal polarisation of an insulating crystal is defined modulo e*R/Omega
# (R lattice vector, Omega cell volume). Its change along an insulating path is
# the transported charge; two paths with equal ends may differ by e*R/Omega.
# An interface of common cell area A carries sigma = P1 - P2 modulo e/A.
#
# SYMBOLS
# zeta : height of the anion plane above the cation plane, in units of repeat c
# w    : centre of the filled band in units of c (two electrons per cell)
# p    : formal polarisation in units of e/A, p = zeta - 2 w (both cores are +1)
# v    : strength of an attractive Gaussian well (eV); s its width (nm)
# kappa: wave vector in units of the reciprocal lattice vectors
# Energies in eV, lengths in nm, times in fs unless a name says otherwise.
import numpy as np
from scipy import constants as C
from scipy.linalg import circulant, eigh

a, c, s = 0.32, 0.26, 0.04
v_cat, v_an, v_cat2 = 1.5, 4.0, 1.8
zeta0 = 0.25
kin = C.hbar**2 / (2 * C.m_e) / C.e * 1e18      # hbar^2/2m in eV nm^2
hbar_fs = C.hbar / C.e * 1e15                   # eV fs
area = np.sqrt(3) / 2 * a**2                    # nm^2
quantum = C.e / (area * 1e-18) * 100            # e/A in uC/cm2
B1 = np.array([[2 * np.pi / c]])                # reciprocal vector of the stack


def plane_waves(M, d):
    grids = np.meshgrid(*[np.arange(-M, M + 1)] * d, indexing="ij")
    return np.stack(grids, -1).reshape(-1, d)


def well_matrix(B, M, v, tau, width=s):
    m = plane_waves(M, len(B))
    q = m[:, None, :] - m[None, :, :]
    g2 = np.sum((q @ B)**2, axis=-1)
    shape = np.exp(-g2 * width**2 / 2 - 2j * np.pi * (q @ np.asarray(tau)))
    return -v * shape, q


def hamiltonian(kappa, B, M, wells, width=s):
    m = plane_waves(M, len(B))
    V = sum(well_matrix(B, M, v, tau, width)[0] for v, tau in wells)
    K = (kappa[:, None, :] + m[None, :, :]) @ B
    H = np.repeat(V[None, :, :], len(kappa), axis=0)
    i = np.arange(len(m))
    H[:, i, i] += kin * np.sum(K**2, axis=-1)
    return H, 2 * kin * (K @ B.T)               # second item: dH/dkappa (diagonal)


def response(B, M, wells, nk, R, width=s):
    """Shift of the band centre (lattice units) per unit of lambda when the
    second well moves by lambda*R, from the first-order adiabatic current.
    nk is even; time reversal makes k and -k equal, so half the mesh suffices."""
    d = len(B)
    line = (np.arange(nk) + 0.5) / nk - 0.5
    kappa = np.stack(np.meshgrid(*[line] * d, indexing="ij"), -1).reshape(-1, d)
    kappa = kappa[:len(kappa) // 2]
    H, dHk = hamiltonian(kappa, B, M, wells, width)
    E, U = np.linalg.eigh(H)
    Vm, q = well_matrix(B, M, *wells[1], width)
    dHl = Vm * (-2j * np.pi * (q @ np.asarray(R)))
    n = U[:, :, 0]
    Uh = U.conj().transpose(0, 2, 1)
    vel = Uh @ (dHk * n[:, :, None])
    force = Uh @ (n @ dHl.T)[:, :, None]
    gap2 = (E[:, 1:] - E[:, :1])**2
    terms = 2 * np.imag(vel[:, 1:].conj() * force[:, 1:]) / gap2[:, :, None]
    return terms.sum(axis=1).mean(axis=0) / (2 * np.pi)


def stack(zeta, vc=v_cat, va=v_an):
    return [(vc, [0.0]), (va, [zeta])]


def band_centre(wells, trial, nk=400, M=6):
    """Berry-phase centre in the smooth gauge set by a trial orbital."""
    kap = (np.arange(nk) / nk - 0.5)[:, None]
    u = np.linalg.eigh(hamiltonian(kap, B1, M, wells)[0])[1][:, :, 0]
    km = kap + plane_waves(M, 1)[:, 0][None, :]
    g = np.exp(-2j * np.pi * km * trial - (km * B1[0, 0] * s)**2 / 2)
    u = u * np.exp(-1j * np.angle(np.sum(g.conj() * u, axis=1)))[:, None]
    after = np.vstack([u[1:], np.roll(u[0], -1)[None, :]])
    return -np.angle(np.sum(u.conj() * after, axis=1)).sum() / (2 * np.pi)


def formal_p(zeta, vc=v_cat):
    return zeta - 2 * band_centre(stack(zeta, vc), zeta)


def band_gap(wells):
    kap = np.linspace(-0.5, 0.5, 81)[:, None]
    E = np.linalg.eigvalsh(hamiltonian(kap, B1, 6, wells)[0])
    return E[:, 1].min() - E[:, 0].max()


def transported(z_start, z_end, order=20):
    """Electron displacement from the current, integrated along the path."""
    x, wt = np.polynomial.legendre.leggauss(order)
    z = z_start + (z_end - z_start) * (x + 1) / 2
    rate = [response(B1, 6, stack(t), 60, [1.0])[0] for t in z]
    return np.dot(wt, rate) * (z_end - z_start) / 2


# 1. Berry phase against response current, and the gauge ambiguity
w_ref, w_pol = band_centre(stack(0), 0), band_centre(stack(zeta0), zeta0)
shift_berry, shift_current = w_pol - w_ref, transported(0, zeta0)
assert abs(shift_berry - shift_current) < 1e-4
gauge_step = band_centre(stack(zeta0), zeta0 + 1) - w_pol
assert abs(gauge_step - 1) < 1e-4
p_pol, p_ref, p_half = formal_p(zeta0), formal_p(0.0), formal_p(0.5)
assert abs(p_ref) < 1e-4 and abs(p_half + 0.5) < 1e-4


# 2. Time-dependent Schroedinger equation during the motion of the anions
def propagate(duration, steps, nk=16, M=6):
    """Electron displacement: velocity integrated exactly inside each step of
    constant potential, and (second item) sampled at the step ends only."""
    kap = ((np.arange(nk) + 0.5) / nk - 0.5)[:, None]
    H, dHk = hamiltonian(kap, B1, M, stack(0.0))
    psi = np.linalg.eigh(H)[1][:, :, 0]
    dt, moved, moved_ends = duration / steps, 0.0, 0.0
    unit = 2 * np.pi * hbar_fs

    def speed(f):
        return np.mean(np.sum(abs(f)**2 * dHk[:, :, 0], axis=1)) / unit
    old = speed(psi)
    for j in range(steps):
        z = zeta0 * np.sin(np.pi * (j + 0.5) / (2 * steps))**2
        E, U = np.linalg.eigh(hamiltonian(kap, B1, M, stack(z))[0])
        Uh = U.conj().transpose(0, 2, 1)
        coef = (Uh @ psi[:, :, None])[:, :, 0]
        phase = (E[:, :, None] - E[:, None, :]) * dt / hbar_fs
        inside = dt * np.exp(0.5j * phase) * np.sinc(phase / (2 * np.pi))
        vel = (Uh @ (dHk * U)) * inside
        path = np.sum(coef.conj() * (vel @ coef[:, :, None])[:, :, 0], axis=1)
        moved += np.mean(path.real) / unit
        psi = (U @ (np.exp(-1j * E * dt / hbar_fs) * coef)[:, :, None])[:, :, 0]
        new = speed(psi)
        moved_ends += dt * (old + new) / 2
        old = new
    return moved, moved_ends


t_slow, t_fast = 20.0, 0.5
shift_slow, shift_ends = propagate(t_slow, 1000)
shift_half = propagate(t_slow, 500)[0]
shift_fast = propagate(t_fast, 200)[0]
assert abs(shift_slow - shift_berry) < 1e-3
assert abs(shift_half - shift_slow) < 5e-4
assert abs(shift_fast - shift_berry) > 10 * abs(shift_slow - shift_berry)


# 3. The dipole of a cell cut from the periodic density depends on the cut
def cell_dipole(x0):
    kap = ((np.arange(40) + 0.5) / 40 - 0.5)[:, None]
    u = np.linalg.eigh(hamiltonian(kap, B1, 6, stack(zeta0))[0])[1][:, :, 0]
    x = x0 + (np.arange(400) + 0.5) / 400
    waves = np.exp(2j * np.pi * np.outer(plane_waves(6, 1)[:, 0], x))
    density = np.mean(abs(u @ waves)**2, axis=0)
    cores = sum(z + np.ceil(x0 - z) for z in (0.0, zeta0))
    return cores - 2 * np.mean(x * density)


dip_a, dip_b = cell_dipole(0.4), cell_dipole(0.7)
assert abs(dip_a - dip_b - round(dip_a - dip_b)) > 0.05

# 4. Closed cycles, a metallic point, and two switching routes
cycle = np.arange(24) / 24
carried = np.mean([response(B1, 6, stack(z), 60, [1.0])[0] for z in cycle])
left_behind = np.mean([response(B1, 6, stack(z, v_an, v_cat), 60, [1.0])[0]
                       for z in cycle])
assert abs(carried - 1) < 1e-5 and abs(left_behind) < 1e-5
gap_path = min(band_gap(stack(z)) for z in cycle)
gap_equal = band_gap(stack(0.5, 2.75, 2.75))
assert gap_path > 1 and abs(gap_equal) < 1e-5
dp_coplanar = -2 * zeta0 - 2 * transported(zeta0, -zeta0)
dp_spaced = (1 - 2 * zeta0) - 2 * transported(zeta0, 1 - zeta0)
assert abs(dp_coplanar - dp_spaced - 1) < 1e-5
assert abs(dp_coplanar - (formal_p(-zeta0) - p_pol)) < 2e-4

# 5. Vector law in a three-dimensional hexagonal crystal. The wells are wide, so
# that the filled state fits into the small plane-wave basis.
lattice = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
B3 = 2 * np.pi * np.linalg.inv(lattice).T
R3 = np.array([1.0, 0.0, 1.0])
s3, v_cat3, v_an3 = 0.08, 3.0, 25.0


def edge_weight(v, width, M=2):
    """Weight of the lowest state on the unpaired outer plane of the basis."""
    kappa = np.array([[0.5, -0.25, 0.0]])
    H = hamiltonian(kappa, B3, M, [(v, [0.0, 0.0, 0.0])], width)[0][0]
    state = np.linalg.eigh(H)[1][:, 0]
    return np.sum(abs(state[plane_waves(M, 3)[:, 0] == M])**2)


edge_narrow, edge_wide = edge_weight(5.0, s), edge_weight(v_an3, s3)
shift3 = np.mean([response(B3, 2, [(v_cat3, [1 / 3, 2 / 3, 0.0]),
                                   (v_an3, lam * R3)], 6, R3, s3)
                  for lam in (np.arange(8) + 0.5) / 8], axis=0)
# coarse k mesh and small basis: errors below two percent are accepted
assert np.max(abs(shift3 - R3)) < 2e-2


# 6. Interface charge from diagonalising a periodic two-material supercell
def junction(zeta_right, vc_right, half=24, pts=16):
    cells = 2 * half
    x = np.arange(cells * pts) / pts
    k = 2 * np.pi * np.fft.fftfreq(len(x), d=c / pts)
    V, cores = np.zeros(len(x)), []
    for j in range(cells):
        vc, z = (v_cat, zeta0) if j < half else (vc_right, zeta_right)
        for v, pos in ((vc, j), (v_an, j + z)):
            dist = ((x - pos + half) % cells - half) * c
            V -= v * c / (np.sqrt(2 * np.pi) * s) * np.exp(-dist**2 / (2 * s**2))
            cores.append(pos)
    H = circulant(np.fft.ifft(kin * k**2).real) + np.diag(V)
    E, psi = eigh((H + H.T) / 2, subset_by_index=[0, cells])

    def window(y):                              # one-cell ramps inside each bulk
        return np.clip(y - half / 2, 0, 1) - np.clip(y - 1.5 * half, 0, 1)
    electrons = 2 * np.sum(psi[:, :cells]**2, axis=1)
    charge = np.sum(window(np.array(cores))) - np.sum(electrons * window(x))
    return charge, E[cells] - E[cells - 1]


p_second = formal_p(zeta0, v_cat2)
dp_bulk = p_pol - p_second
sigma, gap_junction = junction(zeta0, v_cat2)
assert abs(sigma - dp_bulk) < 2e-4 and abs(dp_bulk) > 5e-3
p_down = formal_p(-zeta0)
inv_a, gap_a = junction(-zeta0, v_cat)
inv_b, gap_b = junction(1 - zeta0, v_cat)
int_a, int_b = inv_a - (p_pol - p_down), inv_b - (p_pol - p_down)
assert abs(int_a - round(int_a)) < 5e-3 and abs(int_b - round(int_b)) < 5e-3
assert (round(int_a) - round(int_b)) % 2 == 1

# 7. Size of neglected effects; rough nitride-like inputs
eps_r, mass, breakdown, temperature, strain = 10.0, 0.2, 3.0, 300.0, 0.01
sigma_si = abs(sigma) * quantum / 100           # C/m2
sheet = sigma_si / C.e / 1e4                    # cm^-2
field = sigma_si / (C.epsilon_0 * eps_r)        # V/m
gap1 = band_gap(stack(zeta0))
induced = C.epsilon_0 * (eps_r - 1) * field * 100
thickness = gap1 / field * 1e9
kane = (np.pi * np.sqrt(mass * C.m_e) * (gap1 * C.e)**1.5
        / (2 * np.sqrt(2) * C.hbar * C.e * field))
fermi = np.pi * C.hbar**2 * sheet * 1e4 / (mass * C.m_e) / C.e
thermal = C.k * temperature / C.e
area_factor = (1 + strain)**-2 - 1

print(f"in-plane constant a = {a:.2f} nm; repeat c = {c:.2f} nm")
print(f"well width = {s:.2f} nm; polar height zeta = {zeta0:.2f}")
print(f"cation wells 1, 2 = {v_cat:.1f}, {v_cat2:.1f} eV; anion = {v_an:.1f} eV")
print(f"cell area A = {area:.5f} nm^2")
print(f"quantum e/A = {quantum:.2f} uC/cm2")
print(f"gap of polar material 1 = {gap1:.3f} eV")
print(f"band centre, coplanar = {abs(w_ref):.5f} c; polar = {w_pol:.5f} c")
print(f"electron shift, Berry phase = {shift_berry:.5f} c")
print(f"electron shift, response current = {shift_current:.5f} c")
print(f"electron shift, {t_slow:.0f} fs motion = {shift_slow:.5f} c")
print(f"same, half as many time steps = {shift_half:.5f} c")
print(f"same, velocity at step ends only = {shift_ends:.5f} c")
print(f"electron shift, {t_fast:.1f} fs motion = {shift_fast:.5f} c")
print(f"centre change by gauge choice = {gauge_step:.5f} c")
print(f"formal p, coplanar = {abs(p_ref):.5f} e/A")
print(f"formal p, equally spaced = {p_half:.5f} e/A")
print(f"formal p, polar 1 = {p_pol:.5f} e/A")
print(f"P(polar 1) - P(coplanar) = {(p_pol - p_ref) * quantum:.2f} uC/cm2")
print(f"cell dipole, cut at 0.4 c = {dip_a:.4f} e/A")
print(f"cell dipole, cut at 0.7 c = {dip_b:.4f} e/A")
print(f"cycle, deep anion: electron shift = {carried:.6f} c")
print(f"cycle, shallow anion: electron shift = {abs(left_behind):.6f} c")
print(f"smallest sampled gap on anion cycle = {gap_path:.3f} eV")
print(f"gap for equal wells at zeta 0.5 = {abs(gap_equal):.1e} eV")
print(f"reversal via coplanar = {dp_coplanar * quantum:.2f} uC/cm2")
print(f"reversal via equal spacing = {dp_spaced * quantum:.2f} uC/cm2")
print(f"route difference = {(dp_coplanar - dp_spaced) * quantum:.2f} uC/cm2")
print(f"3D wells = {v_cat3:.0f}, {v_an3:.0f} eV; width = {s3:.2f} nm")
print(f"3D basis-edge weight: narrow {edge_narrow:.1e}, wide {edge_wide:.1e}")
print("3D cycle, R = (1,0,1): shift = "
      + ", ".join(f"{t:.4f}" for t in shift3) + " (lattice units)")
print(f"formal p, polar 2 = {p_second:.5f} e/A")
print(f"junction P1 - P2, bulk = {dp_bulk:.5f} e/A")
print(f"junction charge, supercell = {sigma:.5f} e/A")
print(f"junction charge = {sigma * quantum:.3f} uC/cm2")
print(f"equivalent sheet density = {sheet:.3e} cm^-2")
print(f"junction supercell gap = {gap_junction:.3f} eV")
print(f"inversion boundary A charge = {inv_a:.4f} e/A")
print(f"inversion boundary B charge = {inv_b:.4f} e/A")
print(f"bulk difference at inversion = {p_pol - p_down:.4f} e/A")
print(f"integers left over, A and B = {int_a:.4f}, {int_b:.4f}")
print(f"supercell gaps without own field, A and B = {gap_a:.3f}, {gap_b:.3f} eV")
print(f"rough inputs: eps_r = {eps_r:.0f}, mass = {mass:.1f} m_e")
print(f"unscreened field = {field / 1e8:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.1f} MV/cm")
print(f"field / breakdown = {field / 1e8 / breakdown:.2f}")
print(f"field-induced polarisation = {induced:.2f} uC/cm2")
print(f"potential energy drop per repeat = {field * c * 1e-9:.3f} eV")
print(f"thickness for drop = gap: {thickness:.1f} nm")
print(f"Kane tunnelling exponent = {kane:.1f}")
print(f"Fermi energy if electrons fill one subband = {fermi:.3f} eV")
print(f"Fermi energy change, mass +10% = {fermi * (1 / 1.1 - 1):.3f} eV")
print(f"thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print(f"in-plane strain tried = {100 * strain:.0f} %")
print(f"strain change of e/A = {area_factor * quantum:.2f} uC/cm2")
print(f"strain change of P1 = {area_factor * p_pol * quantum:.2f} uC/cm2")
print(f"same, next branch = {area_factor * (p_pol + 1) * quantum:.2f} uC/cm2")
print("all tests passed")
```

Printed output:

```
in-plane constant a = 0.32 nm; repeat c = 0.26 nm
well width = 0.04 nm; polar height zeta = 0.25
cation wells 1, 2 = 1.5, 1.8 eV; anion = 4.0 eV
cell area A = 0.08868 nm^2
quantum e/A = 180.67 uC/cm2
gap of polar material 1 = 5.406 eV
band centre, coplanar = 0.00000 c; polar = 0.19480 c
electron shift, Berry phase = 0.19480 c
electron shift, response current = 0.19480 c
electron shift, 20 fs motion = 0.19483 c
same, half as many time steps = 0.19494 c
same, velocity at step ends only = 0.19296 c
electron shift, 0.5 fs motion = 0.25363 c
centre change by gauge choice = 1.00000 c
formal p, coplanar = 0.00000 e/A
formal p, equally spaced = -0.50000 e/A
formal p, polar 1 = -0.13959 e/A
P(polar 1) - P(coplanar) = -25.22 uC/cm2
cell dipole, cut at 0.4 c = 0.2353 e/A
cell dipole, cut at 0.7 c = -0.1435 e/A
cycle, deep anion: electron shift = 1.000000 c
cycle, shallow anion: electron shift = 0.000000 c
smallest sampled gap on anion cycle = 3.250 eV
gap for equal wells at zeta 0.5 = 8.2e-13 eV
reversal via coplanar = 50.44 uC/cm2
reversal via equal spacing = -130.23 uC/cm2
route difference = 180.67 uC/cm2
3D wells = 3, 25 eV; width = 0.08 nm
3D basis-edge weight: narrow 7.0e-03, wide 3.8e-04
3D cycle, R = (1,0,1): shift = 0.9895, 0.0047, 0.9988 (lattice units)
formal p, polar 2 = -0.11922 e/A
junction P1 - P2, bulk = -0.02037 e/A
junction charge, supercell = -0.02037 e/A
junction charge = -3.681 uC/cm2
equivalent sheet density = 2.297e+13 cm^-2
junction supercell gap = 5.213 eV
inversion boundary A charge = -0.2792 e/A
inversion boundary B charge = 0.7208 e/A
bulk difference at inversion = -0.2792 e/A
integers left over, A and B = 0.0000, 1.0000
supercell gaps without own field, A and B = 3.862, 0.815 eV
rough inputs: eps_r = 10, mass = 0.2 m_e
unscreened field = 4.16 MV/cm
rough breakdown field = 3.0 MV/cm
field / breakdown = 1.39
field-induced polarisation = 3.31 uC/cm2
potential energy drop per repeat = 0.108 eV
thickness for drop = gap: 13.0 nm
Kane tunnelling exponent = 54.4
Fermi energy if electrons fill one subband = 0.275 eV
Fermi energy change, mass +10% = -0.025 eV
thermal energy at 300 K = 0.0259 eV
in-plane strain tried = 1 %
strain change of e/A = -3.56 uC/cm2
strain change of P1 = 0.50 uC/cm2
same, next branch = -3.06 uC/cm2
all tests passed
```
